# Blatt–Thompson shape resonances: which limits does the formula cover, and what does a gate do?

## Question

For a film of thickness $d$ with hard walls and a contact attraction $V$, the Blatt–Thompson gap is

$$\Delta=\frac{\hbar\omega_D}{\sinh(1/l)},\qquad l=\frac{mV}{2\pi\hbar^2d}\left(\nu+\frac12\right),$$

where $\nu$ is the number of occupied subbands. $T_c$ is supposed to oscillate in $d$, with half the Fermi wavelength as its period, and to tend to the bulk BCS value. But $l$ diverges as $d\to0$, and it jumps each time a subband starts to fill. What are the dimensionless parameters, what happens when each is small or large, and where are the crossovers? I would also like numbers for a LaAlO₃/SrTiO₃ quantum well, where a gate changes the electron density.

## Answer

The formula holds on *plateaus*, the ranges in which no subband bottom lies within $\hbar\omega_D$ of the chemical potential. At fixed volume density, both $d\to0$ and $d\to\infty$ leave the plateaus. I therefore derive an equation for $T_c$ that holds on and off them, and then take the limits.

### 1. Model and dimensional analysis

The premises are these.

- Electrons occupy one isotropic, spin-degenerate parabolic band of mass $m$. The potential is flat between hard walls at $z=0$ and $z=d$.
- Pairs are formed within one subband, from opposite in-plane momenta and spins.
- The interaction is $-V\delta(\mathbf r-\mathbf r')$ with $V>0$. It acts between states whose energy $\xi$, measured from the chemical potential $\mu$, lies in the window $|\xi|<W\equiv\hbar\omega_D$.
- Pairing is treated in mean-field theory, and $T_c$ means the mean-field transition temperature.
- $\mu$ is fixed by the zero-temperature filling of the normal state. The volume density is $n$ and the sheet density is $n_s=nd$.

The transverse states and subband bottoms are

$$\varphi_j=\sqrt{\frac2d}\,\sin\frac{j\pi z}{d},\qquad E_j=j^2E_1,\qquad E_1=\frac{\pi^2\hbar^2}{2md^2},$$

with $j=1,2,\dots$ Each subband has a density of states $m/2\pi\hbar^2$ per spin and area.

The five quantities $\hbar^2/m$, $n$, $d$, $V$ and $W$ contain two dimensions, energy and length, so they form three independent groups. Define the bulk quantities $k_F=(3\pi^2n)^{1/3}$, $\lambda_F=2\pi/k_F$, $v_F=\hbar k_F/m$ and $E_F=\hbar^2k_F^2/2m$, and choose

$$x=\frac{k_Fd}{\pi}=\frac{2d}{\lambda_F},\qquad l_0=\frac{mk_FV}{2\pi^2\hbar^2},\qquad w=\frac{W}{E_F}.$$

These are the reduced thickness, the bulk coupling and the reduced window. The ratios $\Delta/W$ and $k_BT_c/W$ are functions of these three numbers. Two derived quantities shorten the algebra:

$$g=\frac{mV}{2\pi\hbar^2d}=\frac{l_0}{x},\qquad y=\sqrt{\frac{\mu}{E_1}}.$$

The number of occupied subbands is $\nu=\lfloor y\rfloor$, and $E_1=E_F/x^2$.

### 2. The gap equation

The attraction that moves a pair from subband $j$ to subband $i$ is

$$V_{ij}=V\int_0^d\varphi_i^2\varphi_j^2\,dz=\frac Vd\left(1+\frac{\delta_{ij}}2\right).$$

To see this, write $\varphi_j^2=[1-\cos(2\pi jz/d)]/d$. The product of the two cosines averages to $1/2$ for $i=j$ and to zero otherwise. The BCS equation is then

$$\Delta_i=g\sum_j\left(1+\frac{\delta_{ij}}2\right)\Delta_j\int d\xi\,\frac{\tanh(\epsilon_j/2k_BT)}{2\epsilon_j},\tag{1}$$

with $\epsilon_j=\sqrt{\xi^2+\Delta_j^2}$. The integral for subband $j$ runs from $\max(-W,E_j-\mu)$ to $W$, and it is absent if $E_j-\mu\ge W$.

**On a plateau**, each of the $\nu$ occupied subbands spans the whole window, and the empty ones lie above it. At $T=0$ each integral equals $\operatorname{arsinh}(W/\Delta_j)$. Equation (1) then says that $\Delta_i[1-\tfrac g2\operatorname{arsinh}(W/\Delta_i)]$ has the same value for every $i$, and for positive gaps that value is positive. The expression increases with $\Delta_i$ wherever it is positive, so all the gaps are equal. Each row of $1+\delta_{ij}/2$ sums to $\nu+\tfrac12$, which gives

$$\Delta=\frac{W}{\sinh(1/l)},\qquad l=g\left(\nu+\frac12\right)=l_0\,\frac{\nu+\frac12}{x}.\tag{2}$$

This is your formula. The $\nu$-th plateau is the interval $E_\nu+W<\mu<E_{\nu+1}-W$, and it exists if

$$(2\nu+1)E_1>2W.\tag{3}$$

**For any position of $\mu$**, linearise (1) at $T_c$. Define

$$K(\xi)=\frac{\tanh(\xi/2k_BT)}{2\xi},\qquad F_j=\int K\,d\xi,$$

with the same limits as in (1). Then $\Delta_i(1-gF_i/2)=g\sum_jF_j\Delta_j$. Solving for $\Delta_i$ and inserting the result in the sum gives

$$1=\sum_j\frac{gF_j}{1-gF_j/2},\tag{4}$$

where positive gaps require $gF_j<2$. On a plateau, every occupied subband has

$$F_j=F\equiv\int_0^W\frac{\tanh(\xi/2k_BT)}{\xi}\,d\xi,$$

and (4) reduces to $F=1/l$.

### 3. Small and large coupling on a plateau

**For $l\ll1$**, the standard BCS integral is

$$F=\ln\frac{CW}{k_BT}+\int_W^\infty\frac{1-\tanh(\xi/2k_BT)}{\xi}\,d\xi,\qquad C=\frac{2e^\gamma}{\pi},$$

where $\gamma$ is Euler's constant and $C$ = 1.134. Since $1-\tanh u<2e^{-2u}$, the last integral is below $2(k_BT/W)e^{-W/k_BT}$. Dropping it, and expanding (2), gives

$$k_BT_c=CWe^{-1/l},\qquad \Delta=2We^{-1/l}\left(1+e^{-2/l}+\dots\right).\tag{5}$$

To leading order $2\Delta/k_BT_c=4/C$ = 3.53 on every plateau, so $\Delta$ and $T_c$ oscillate together.

**For $l\gg1$**, put $u=W/2k_BT$ and expand $F=u-u^3/9+\dots$ Inverting $F=1/l$, and expanding the hyperbolic sine in (2), gives

$$k_BT_c=\frac W2\left(l-\frac1{9l}+\dots\right),\qquad \Delta=W\left(l-\frac1{6l}+\dots\right).$$

The mean-field ratio becomes $2\Delta/k_BT_c=4[1-1/(18l^2)+\dots]$. The crossover from exponential to linear dependence on the coupling lies at $l\sim1$.

### 4. Small and large thickness at fixed volume density

Filling the subbands gives $n_s=(m/\pi\hbar^2)\sum_{j\le\nu}(\mu-E_j)$. In reduced form,

$$x^3=\frac32\sum_{j=1}^{\nu}(y^2-j^2)=\frac32\left[\nu y^2-\frac{\nu(\nu+1)(2\nu+1)}6\right].\tag{6}$$

Subband $\nu$ starts to fill at $y=\nu$, that is, at

$$x_\nu^3=\frac{\nu(\nu-1)(4\nu+1)}4,\qquad x_\nu=\nu-\frac14-\frac7{48\nu}+\dots\tag{7}$$

Successive thresholds are separated by $1+7/(48\nu^2)+\dots$ in $x$. The period in $d$ therefore tends to $\pi/k_F=\lambda_F/2$. The first two thresholds are $x_2$ = 1.651 and $x_3$ = 2.692, which are 1.04 of that period apart.

**Thin films.** For $x<x_2$ one subband is occupied, and (2) and (6) give

$$l=\frac{3l_0}{2x},\qquad \mu-E_1=\frac23\,xE_F.$$

The first plateau is the range $w<2x/3<3/x^2-w$, which exists only for $w^3<2/3$. If $l_0^3<2/3$ as well, then $x=3l_0/2$ lies below the upper end of this range, and two crossovers follow. Weak coupling ends at $x\sim3l_0/2$, where $l=1$. The plateau ends at $x=3w/2$, where the subband bottom enters the window. The divergence of (2) as $d\to0$ thus lies outside its premises. Which crossover is met first on thinning depends on whether $l_0$ or $w$ is larger.

**Many subbands, still on a plateau.** Write $y=\nu+f$ with $0\le f<1$. In (6) the terms $fy^2$ cancel, leaving $x^3=y^3-\tfrac34y^2+O(y)$. Hence

$$y=x+\frac14+O(1/x),\qquad \frac l{l_0}=1+\frac{\frac34-f}{x}+O(1/x^2).$$

The bulk transition temperature $T_b$ is given by $k_BT_b=CWe^{-1/l_0}$ for small $l_0$ and $w$, as section 6 shows. Equation (5) then yields, to first order in $1/x$,

$$\ln\frac{T_c}{T_b}=\frac{\frac34-f}{l_0x}.\tag{8}$$

This is a sawtooth. $T_c$ falls along each plateau, because $g\propto1/d$, and it rises when the next subband enters. For plateaus that fill most of the period, $\ln T_c$ has a peak-to-peak swing of $1/(l_0x)$. The oscillation is therefore exponentially large for $l_0x\ll1$ and a small ripple for $l_0x\gg1$, with a crossover at

$$x\sim1/l_0.$$

The average of (8) over $f$ is $1/(4l_0x)$. This enhancement comes from the rise of $\mu$ that keeps the volume density fixed. If $\mu$ is held at $E_F$ instead, then $y=x$, the numerator of (8) becomes $\tfrac12-f$, and the average vanishes at this order.

**The end of the plateaus.** For large $x$, the spacing of subband bottoms near $\mu$ is $\delta E=2E_F/x=\pi\hbar v_F/d$. A fraction $2W/\delta E=xw$ of each period lies off the plateau. The plateaus close at $x=1/w$, or

$$d_W=\frac{\pi\hbar v_F}{2W}.$$

### 5. Crossing a threshold

Let $\eta=\mu-E_j$ for a subband whose bottom is inside the window. Because $K$ is even, $F_j=F/2+\int_0^\eta K\,d\xi$. This is continuous in $\eta$, so the solution of (4) has no jump. For $k_BT\ll W$ there are three regimes:

$$F_j\simeq\begin{cases}\tfrac12\ln(W/|\eta|), & \eta<0,\ \ k_BT\ll|\eta|<W,\\ F/2+\eta/(4k_BT), & |\eta|\ll k_BT,\\ \ln\left(C\sqrt{W\eta}/k_BT\right), & k_BT\ll\eta<W.\end{cases}\tag{9}$$

Each step has a core of width $k_BT_c$ in $\mu$, with logarithmic tails that extend to $\pm W$. The first line shows that a subband raises $T_c$ while it is still empty.

**At the threshold itself**, take $\mu=E_{\nu+1}$ and $E_{\nu+1}-E_\nu>W$. Then $\nu$ subbands have $F_j=F$ and the new one has $F/2$. With $s=1/(gF)$, equation (4) becomes

$$s^2-\left(\nu+\frac54\right)s+\frac{2\nu+3}8=0.$$

The larger root gives the higher temperature and the positive gaps:

$$s=\frac12\left[\nu+\frac54+\sqrt{\nu^2+\frac{3\nu}2+\frac1{16}}\right]=\nu+1-\frac1{8\nu}+\dots\tag{10}$$

$T_c$ follows from (5) with $l$ replaced by $gs$. For large $\nu$, this coupling is midway between those of the adjacent plateaus.

**At low density**, let one subband be occupied, with $E_2-\mu>W$. Then $\eta=\pi\hbar^2n_s/m$, which falls below $W$ when $n_s$ falls below

$$n_W=\frac{mW}{\pi\hbar^2}.$$

Equation (4) gives $F_1=2/(3g)$, and the third line of (9) gives

$$k_BT_c=CW\sqrt{\frac{n_s}{n_W}}\;e^{-2/(3g)}.\tag{11}$$

The first plateau thus crosses over to a square-root law. The premise $k_BT_c\ll\eta$ restricts (11) to $C^2e^{-4/(3g)}\ll n_s/n_W<1$.

### 6. The bulk limit, for small and large window

Beyond $d_W$ the limit has to be taken in (4). At large $x$ each $gF_j$ is of order $1/x$, so

$$1=g\sum_jF_j+\frac{g^2}2\sum_jF_j^2+\dots,\qquad \sum_jF_j=\int_{-W}^{W}K(\xi)\,\lfloor r\rfloor\,d\xi.\tag{12}$$

Here $r=\sqrt{(\mu+\xi)/E_1}$, and $\lfloor r\rfloor$ counts the subband bottoms below the energy $\mu+\xi$. It is taken as zero for $\mu+\xi<0$.

As $x\to\infty$, the quadratic term vanishes as $1/x$, and $g\lfloor r\rfloor\to l_0\sqrt{1+\xi/E_F}$. With $w'=\min(w,1)$, this leaves

$$\frac1{l_0}=\int_{-w'E_F}^{W}K(\xi)\sqrt{1+\frac{\xi}{E_F}}\;d\xi.$$

This is the bulk BCS equation, so $T_c\to T_b$ at any fixed $w$.

To solve it for $k_BT_b\ll w'E_F$, split the square root into $1$ and a remainder. The first part gives the logarithm in the third line of (9). In the remainder, which vanishes at $\xi=0$, replace the hyperbolic tangent by the sign of $\xi$. The integral needed is

$$h(t)=\int_0^t\frac{\sqrt{1+u}-1}{2u}\,du=\sqrt{1+t}-1-\ln\frac{1+\sqrt{1+t}}2,$$

and the solution is

$$k_BT_b=CE_F\sqrt{ww'}\,\exp\left[-\frac1{l_0}+h(w)+h(-w')\right].\tag{13}$$

**For $w\ll1$**, use $h(t)=t/4-t^2/32+\dots$ The linear terms cancel, and

$$k_BT_b=CW\exp\left(-\frac1{l_0}-\frac{w^2}{16}+\dots\right).$$

**For $w\gg1$**, use $h(-1)=\ln2-1$ and expand $h(w)$ in $1/\sqrt w$:

$$k_BT_b=\frac{4C}{e^2}\,E_F\exp\left(-\frac1{l_0}+\sqrt w-\frac1{2\sqrt w}+\dots\right).$$

At the crossover $w\sim1$, the prefactor changes from $W$ to $E_F$. For large $w$, the empty states in the window replace $l_0$ by $l_0/(1-l_0\sqrt w)$ at leading order. The premise $k_BT_b\ll E_F$ is met when $1/l_0-\sqrt w\gg1$.

### 7. How the oscillation dies out

Take $k_BT_b\ll W$, $w\ll1$ and $l_0x\gg1$, and keep the first order in $1/x$. Insert in (12) the Fourier series

$$\lfloor r\rfloor=r-\frac12+\sum_{p=1}^\infty\frac{\sin2\pi pr}{\pi p}.$$

The three terms act as follows.

1. The term $r$ gives the bulk integral multiplied by $y/x=1+1/(4x)$.
2. The constant contributes $-gF/2$. The quadratic term of (12) cancels it: all but a fraction of order $w+1/x$ of the contributing subbands have $F_j=F$, so that term is $g^2yF^2/2$, and $gyF=1$ at leading order.
3. In the sines, put $r\simeq y+\xi/\delta E$. The phase dropped at the edge of the window is $\pi pxw^2/4$, so I add the premise $xw^2\ll1$.

The third step needs the cosine transform

$$\int_0^W\frac{\tanh(\xi/2k_BT)}{\xi}\cos\tau\xi\;d\xi=\ln\coth\frac{\pi\tau k_BT}2+\operatorname{Ci}(\tau W).$$

The first term on the right is the standard integral to infinity. The second, with $\operatorname{Ci}(u)=-\int_u^\infty(\cos t/t)\,dt$, removes the part beyond $W$, where the hyperbolic tangent is set to $1$. With $\tau=2\pi p/\delta E$, the result is

$$\ln\frac{T_c}{T_b}=\frac1x\left[\frac1{4l_0}+\Phi\right],\qquad \Phi=\sum_{p=1}^\infty A_p\,\frac{\sin2\pi py}{\pi p},\tag{14}$$

$$A_p=\ln\coth\frac{pd}{2d_T}+\operatorname{Ci}\frac{\pi pd}{d_W},\qquad d_T=\frac{\hbar v_F}{2\pi k_BT_b}.$$

The two lengths are in the ratio $d_T/d_W=W/(\pi^2k_BT_b)$, which grows as $e^{1/l_0}$ at weak coupling. They separate three regimes.

- **$pd\ll d_W$.** Since $\operatorname{Ci}(u)\simeq\gamma+\ln u$, the thickness cancels and $A_p\simeq\ln(CW/k_BT_b)\simeq1/l_0$. The sum of $\sin(2\pi py)/\pi p$ is $\tfrac12-f$, so (14) reproduces the sawtooth (8).
- **$d_W\ll pd\ll d_T$.** Here $A_p\simeq\ln(2d_T/pd)$. Higher harmonics are reduced more than lower ones, and the teeth are rounded.
- **$pd\gg d_T$.** The thermal part of $A_p$ falls as $2e^{-pd/d_T}$. The cosine integral, which comes from the sharp edge of the window, is of order $d_W/pd$.

In the last regime $\Phi$ decays, and the leading correction to the bulk is the smooth term $1/(4l_0x)=\pi/(4l_0k_Fd)$.

### 8. Numbers for a gated well

I represent the LaAlO₃/SrTiO₃ well by this model, with an assumed width of 25 lattice constants. The compiled room-temperature lattice constant of SrTiO₃ is $a$ = 3.905 Å (Zhang 2017), so $d$ = 9.76 nm. The other assumed parameters are:

- a mass ratio $m/m_e$ = 1;
- a window $W$ = 2 meV;
- an attraction $V$ = 0.4 eV nm³;
- a gate that changes $n_s$ by 2 × 10¹¹ cm⁻² per volt and leaves $d$, $V$ and $W$ fixed.

All results below belong to this model. The parameters give $E_1$ = 3.95 meV, $g$ = 0.0856 and $n_W$ = 8.35 × 10¹¹ cm⁻². Condition (3) holds for $\nu=1$, and hence for every $\nu$.

**A gate sweep gives a rising staircase.** At fixed $d$, the coupling $g$ is constant. Each $F_j$ is nondecreasing in $\mu$ and falls with $T$, and the right side of (4) increases with each $F_j$. Therefore $T_c$ cannot fall as $n_s$ rises.

By (7), the thresholds lie at the sheet densities

$$n_\nu=\frac{\pi\,\nu(\nu-1)(4\nu+1)}{12\,d^2},$$

which do not depend on the mass. With $\nu$ subbands occupied, $dn_s/d\mu=\nu m/\pi\hbar^2$, so the $\nu$-th plateau runs from $n_\nu+\nu n_W$ to $n_{\nu+1}-\nu n_W$. Equations (2) and (5) give:

| $\nu$ | From $n_s$ (cm⁻²) | To $n_s$ (cm⁻²) | $l$ | $\Delta$ (meV) | $T_c$ (K) |
|---|---|---|---|---|---|
| 1 | 8.35 × 10¹¹ | 4.11 × 10¹² | 0.128 | 0.00166 | 0.0109 |
| 2 | 6.62 × 10¹² | 1.98 × 10¹³ | 0.214 | 0.0373 | 0.246 |
| 3 | 2.39 × 10¹³ | 5.35 × 10¹³ | 0.300 | 0.142 | 0.934 |

In all three rows $k_BT_c<W/10$, so the weak-coupling form (5) applies.

The second subband starts to fill at 4.94 × 10¹² cm⁻², where (10) gives $T_c$ = 0.0609 K. The third starts at 2.14 × 10¹³ cm⁻², with $T_c$ = 0.504 K. These two thresholds are 82.4 V apart on the gate. Below the first plateau, at $n_s$ = 2 × 10¹¹ cm⁻², equation (11) gives 0.00533 K.

On a plateau, (5) implies $d\ln T_c/d\ln d=-1/l$. On the second plateau, $T_c$ thus changes in relative terms 4.67 times as fast as the width, in the opposite direction.

The flat parts of the staircase depend on the narrow window. For an assumed $W$ = 50 meV instead, (3) allows no plateau below $\nu$ = 13, whose threshold is 2.27 × 10¹⁵ cm⁻². Equation (4) then replaces (2) at all the densities in the table.

**A thickness sweep gives the oscillation.** Return to $W$ = 2 meV and take $n_s$ = 4 × 10¹³ cm⁻², on the third plateau. This fixes $n$ = 4.10 × 10¹⁹ cm⁻³ and $E_F$ = 43.3 meV. The three groups are $x$ = 3.31, $l_0$ = 0.284 and $w$ = 0.0461. Equation (13) gives $T_b$ = 0.774 K, so the well has $T_c/T_b$ = 1.21.

Varying $d$ at this volume density gives an asymptotic period of $\lambda_F/2$ = 2.95 nm and the following crossovers:

| Crossover | Condition | $d$ (nm) |
|---|---|---|
| Lowest subband bottom enters the window | $x=3w/2$ | 0.204 |
| One-subband coupling reaches $l=1$ | $x=3l_0/2$ | 1.25 |
| Second subband starts to fill | $x=x_2$ | 4.86 |
| Large oscillation turns into a ripple | $x=1/l_0$ | 10.4 |
| Plateaus close | $d=d_W$ | 63.8 |
| Thermal damping sets in | $d=d_T$ | 194 |

The first length is smaller than both the second length and one lattice constant, so thinning this model well ends weak coupling before it ends the first plateau. On the thick side, (2) applies on the plateaus up to $d_W$, and (14) describes the approach to $T_b$ from there through $d_T$, where the phase dropped from its first harmonic is 0.11 rad.